# Why More Silicon Tetrachloride Can Slow, Stop and Reverse Silicon Growth

Let silicon grow from a mixture of SiCl₄ and hydrogen that reaches the surface by diffusion through a stagnant gas film. The film has thickness $\delta$, diffusivity $D$ and gas concentration $c$. If the surface reactions are fast enough to stay at equilibrium, they supply no time scale of their own. The silicon flux, in mol m⁻² s⁻¹, can then be built from $c$, $D$ and $\delta$ in one way, as $cD/\delta$ times a pure number. Multiplying by the molar volume $V_m$ of solid silicon turns the flux into a growth rate:

$$G=\frac{cD}{\delta}\,V_m\,F(y).$$

Here $y$ is the mole fraction of SiCl₄ in the feed, the rest being H₂. The function $F$ also depends on temperature $T$ and total pressure $P$, through equilibrium constants. With one common diffusivity for all species and no thermal diffusion, the film sets the size of $G$ but not its sign. Whether silicon grows or dissolves is decided by $F$, and so by chemical equilibrium.

## The belief and its appeal

The belief is that more SiCl₄ means faster growth, because SiCl₄ is the source of silicon. In a very lean feed (below about 0.1 per cent in the example that follows) this is correct. Nearly every arriving SiCl₄ molecule is then converted, $F\approx y$, and doubling the feed doubles the rate. The error lies in extending the straight line.

A tempting repair says that by-product HCl builds up and eventually etches faster than silicon deposits. This is half right. HCl does hold back the deposition reaction, but HCl made from the feed cannot by itself cause a net loss of silicon. To see why, one has to count atoms.

## What equilibrium allows

Take an ideal gas of H₂, SiCl₄, HCl, SiCl₂ and SiHCl₃ in contact with pure solid silicon. Three independent reactions connect them:

- A: SiCl₄ + 2H₂ = Si + 4HCl
- B: SiCl₄ + Si = 2SiCl₂
- C: SiCl₄ + H₂ = SiHCl₃ + HCl

Each has $K=\exp[-(\Delta H-T\Delta S)/RT]$, with pressures in bar and standard pressure 1 bar. Solid silicon has activity one and drops out. Define

$$\lambda=p_{\rm SiCl_4}^{1/4},\qquad \eta=p_{\rm H_2}^{1/2}.$$

Reaction A requires $p_{\rm HCl}^4=K_A\lambda^4\eta^4$. Reaction B requires $p_{\rm SiCl_2}^2=K_B\lambda^4$. Reaction C requires $p_{\rm SiHCl_3}\,p_{\rm HCl}=K_C\lambda^4\eta^2$. Taking roots in the first two, and dividing the third by $p_{\rm HCl}$, gives

$$p_{\rm HCl}=\kappa_h\lambda\eta,\qquad p_{\rm SiCl_2}=\kappa_s\lambda^2,\qquad p_{\rm SiHCl_3}=\kappa_t\lambda^3\eta,$$

with $\kappa_h=K_A^{1/4}$, $\kappa_s=K_B^{1/2}$ and $\kappa_t=K_C/\kappa_h$. Each chlorine atom in a molecule brings one power of $\lambda$, and each hydrogen atom one power of $\eta$. At a given hydrogen pressure, HCl therefore rises as the fourth root of the surface pressure of SiCl₄, while SiCl₂ rises as its square root. The second eventually overtakes the first.

## From surface gas to growth rate

Let $z$ run from the outer edge of the film, $z=0$, to the surface, $z=\delta$. Assume that $cD$ is uniform and that reactions occur only at the surface. In steady state the flux $N_i$ of each species is constant:

$$N_i=x_iN-cD\frac{dx_i}{dz},\qquad N=\sum_iN_i.$$

The first term is the bulk drift caused by the change in the number of gas molecules on reaction (Stefan flow).

Weight this equation by the number of Cl atoms per molecule and sum over species. Let $X_{\rm Cl}$ be the number of Cl atoms per gas molecule. The solid takes up no chlorine, so the net chlorine flux is zero:

$$0=X_{\rm Cl}N-cD\,\frac{dX_{\rm Cl}}{dz}.$$

In the feed $X_{\rm Cl}=4y$. Integration gives, at the surface,

$$X_{\rm Cl}=4yE,\qquad E=e^{N\delta/(cD)}.$$

Hydrogen obeys the same equation and starts from $2(1-y)$, so at the surface $X_{\rm H}=2(1-y)E$. The ratio Cl/H at the surface therefore equals that of the feed, $2y/(1-y)$. Together with $T$, $P$ and the three equilibria, this fixes the surface gas.

Silicon does have a net flux, $N_{\rm Si}$. Its equation, $N_{\rm Si}=X_{\rm Si}N-cD\,dX_{\rm Si}/dz$, has the solution

$$X_{\rm Si}(z)-\frac{N_{\rm Si}}{N}=\left(y-\frac{N_{\rm Si}}{N}\right)e^{Nz/(cD)}.$$

Set $z=\delta$, write $X_{\rm Si}$ for the surface value, and collect the terms in $N_{\rm Si}/N$:

$$\frac{N_{\rm Si}}{N}(E-1)=Ey-X_{\rm Si}.$$

Now insert $N=(cD/\delta)\ln E$ and $Ey=X_{\rm Cl}/4$:

$$N_{\rm Si}=\frac{cD}{\delta}\,\frac{\ln E}{E-1}\left(\frac{X_{\rm Cl}}4-X_{\rm Si}\right).$$

Denote the surface mole fractions of HCl, SiCl₂, SiHCl₃ and SiCl₄ by $h$, $s$, $t$ and $q$. Then

$$\frac{X_{\rm Cl}}4-X_{\rm Si}=\frac{h+2s+3t+4q}{4}-(s+t+q)=\frac{h-2s-t}{4},$$

and the growth rate is

$$G=\frac{cD}{\delta}V_m\,\frac{\ln E}{E-1}\,\frac{h-2s-t}{4}.$$

The factor $\ln E/(E-1)$ is positive, because numerator and denominator change sign together at $E=1$, where its limit is one.

The last fraction is an account of silicon. Chlorine arrives with one Si per four Cl. An HCl molecule leaves with one Cl and no silicon, so it records a quarter of a deposited atom. An SiCl₂ molecule leaves with one Si but only two Cl, enough to have brought half an atom, so it records the removal of the other half. SiHCl₃ likewise records the removal of a quarter.

If HCl were the only product, the rate would be proportional to $+h/4$, positive for every $y<1$. The back-reaction would throttle growth but never reverse it. Reversal needs gas molecules with fewer than four Cl per Si. This is a balance, not a surface mechanism: HCl may well take part in the individual steps that form SiCl₂. The chlorine that carries silicon away was nevertheless brought by the SiCl₄.

HCl added to the feed is another matter. With an added fraction $w$, the chlorine balance becomes $X_{\rm Cl}=(4y+w)E$, so $Ey=X_{\rm Cl}/4-wE/4$. The bracket gains the term $-wE/4$. For $y=0$, $Ey-X_{\rm Si}$ is just $-X_{\rm Si}$: HCl in hydrogen, without a silicon source, etches.

## Why there is one reversal

For very small $y$, $\lambda$ is small. HCl is linear in $\lambda$ and the other chlorine carriers are of higher order, so HCl holds nearly all the chlorine: $h\approx4y$, $E\approx1$ and

$$G\approx\frac{cD}{\delta}V_m\,y.$$

As $y\to1$, hydrogen disappears. Then $h$ and $t$ vanish, SiCl₂ remains, and the bracket tends to $-s/2$. Growth has become etching.

To count the crossings, set $h=2s+t$. In terms of pressures this is

$$\kappa_h\lambda\eta=2\kappa_s\lambda^2+\kappa_t\lambda^3\eta,$$

and division by $\lambda\eta$ gives

$$\kappa_h=2\kappa_s\frac{\lambda}{\eta}+\kappa_t\lambda^2.$$

It remains to show that $\lambda$ rises and $\eta$ falls as $y$ increases. Put $u=\ln\lambda$ and $v=\ln\eta$. The total pressure is a sum of terms $\kappa e^{n_{\rm Cl}u+n_{\rm H}v}$, each convex, so the region with total pressure at most $P$ is convex. The sum increases with $v$, so the line of constant pressure is the upper edge of this region and is concave. Differentiating the sum along the line gives $PX_{\rm Cl}\,du+PX_{\rm H}\,dv=0$, or

$$\frac{dv}{du}=-\frac{X_{\rm Cl}}{X_{\rm H}}.$$

The slope of a concave curve decreases with $u$, so Cl/H increases with $\lambda$. A richer feed has a larger Cl/H, hence a larger $\lambda$ and, as the slope is negative, a smaller $\eta$. The right side of the zero-growth condition therefore rises steadily, from zero at $y\to0$ to infinity at $y\to1$. It meets $\kappa_h$ once.

Since $G$ starts at zero, becomes positive and returns to zero, it has a maximum in between. This argument does not exclude several maxima; that question is settled numerically below for one set of parameters.

## An atmospheric-pressure example

Take $T=1500$ K, $P=1$ bar, $D=5$ cm²/s and $\delta=1$ cm, values of the order found in silicon epitaxy. The reaction data are rough, rounded values for chlorosilanes:

| Reaction | $\Delta H$ (kJ/mol) | $\Delta S$ (J/(mol K)) | $K$ |
|---|---:|---:|---:|
| A | 280 | 155 | 0.0222 |
| B | 310 | 190 | 0.135 |
| C | 70 | 35 | 0.246 |

They give $\kappa_h=0.386$, $\kappa_s=0.367$ and $\kappa_t=0.637$. With $cD/\delta=0.401$ mol m⁻² s⁻¹ and $V_m=12.06$ cm³/mol, complete conversion would yield 2.90 µm/min for each 0.01 of feed fraction. The equilibrium surface gas gives instead:

| $y$ | HCl (mbar) | SiCl₂ (mbar) | SiHCl₃ (mbar) | $G$ (µm/min) |
|---:|---:|---:|---:|---:|
| 0.010 | 32.7 | 2.74 | 0.40 | 1.96 |
| 0.020 | 54.9 | 7.96 | 1.97 | 2.71 |
| 0.0298 | 70.8 | 13.6 | 4.32 | 2.89 |
| 0.050 | 93.6 | 24.9 | 10.5 | 2.45 |
| 0.0978 | 124.1 | 48.5 | 27.1 | 0 |
| 0.300 | 160.3 | 121.6 | 87.6 | −12.9 |

At the maximum, $y=0.0298$, the bracket is

$$\frac{0.0708-2(0.0136)-0.0043}{4}=0.0098.$$

Here $E=0.977$, so the Stefan factor is 1.01. Multiplying by 290 µm/min, the rate for complete conversion at unit feed fraction, gives 2.9 µm/min, or about 48 nm/s. This is one third of what complete conversion would give at the same feed. At $y=0.0978$ the account balances: $124.1=2(48.5)+27.1$ to rounding. At $y=0.30$ the straight line would promise 87 µm/min of growth; the model gives 12.9 µm/min of etching.

A scan of feeds from 0.0001 to 0.999 found a single change of sign. The rate rose at every step below the maximum and fell at every step from there to 0.9, so there is one maximum in that range.

Two independent calculations support the formula. Minimizing the Gibbs energy of one mole of feed at $y=0.30$, with excess silicon present, gives a deposit of −0.04628 mol, and so does the formula. (Chlorine conservation leaves $1/E$ moles of gas, so the deposit is $(h-2s-t)/(4E)$.) Solving the transport equations species by species at $y=0.20$, with the fluxes as unknowns, gives −6.496 µm/min, again as the formula does.

Removing species while keeping the other constants fixed shows what each one does. With HCl as the only product, $G$ stayed positive throughout the scan, though it still had a maximum, at $y=1/3$ (0.34 on the scan grid). This is the stoichiometric feed of reaction A, and its position does not depend on $K_A$: beyond it, added SiCl₄ displaces the hydrogen that the reaction needs. Thus, with HCl as the only product, the loss of hydrogen can defeat the rule "more feed, more growth", but it cannot produce etching. Without SiHCl₃ the reversal moves from 0.098 to 0.125; without SiCl₂ it moves to 0.53. At 1500 K SiCl₂ is the main cause of the early reversal, and SiHCl₃ assists; with these data SiHCl₃ carries the larger share at 1350 K and below.

Without SiHCl₃ the condition is simply $\lambda/\eta=\kappa_h/(2\kappa_s)$, whose fourth power is

$$\frac{p_{\rm SiCl_4}}{p_{\rm H_2}^2}=\frac{K_A}{16K_B^2}.$$

The ratio $\kappa_h/\kappa_s$ varies with temperature as $\exp[-(\Delta H_A/4-\Delta H_B/2)/RT]$. The enthalpy difference is $70-155=-85$ kJ/mol, so the ratio falls on heating: SiCl₂ gains on HCl. In the full five-species model at 1 bar, the reversal accordingly moves from $y=0.106$ at 1400 K to 0.084 at 1600 K. The trend does not continue on cooling: below about 1400 K SiHCl₃ takes over and the reversal falls again, to 0.086 at 1300 K and 0.048 at 1200 K.

## How far a real reactor departs from this

Atmospheric epitaxy from SiCl₄ typically uses feeds of around one per cent and grows roughly a micrometre per minute, so the scale of the example is ordinary. The reported reversal near this temperature, however, lies at a feed fraction of roughly 0.3, about three times the model's value. One assumption likely to contribute is that of equal diffusivities, since the small HCl molecule escapes faster than the chlorosilanes (in a hydrogen carrier the collision size, not the mass, sets the ratio). In a dilute film without Stefan flow, each flux is proportional to $D_i$ times the difference in mole fraction, and the same atom count gives

$$G\propto\frac{D_hh-2D_ss-D_tt}{4}.$$

Faster removal of HCl favours growth. With rough diffusivities of 2.0, 1.3 and 1.1 for HCl, SiCl₂ and SiHCl₃ relative to SiCl₄, the reversal moves from 0.09 to 0.25 and the maximum from 0.03 to 0.08. The peak rate rises from 2.9 to 8.0 µm/min. The dilute approximation fails quantitatively at such feeds, because the heavy molecules also slow one another. Maxwell–Stefan transport with the same ratios in hydrogen and kinetic-theory estimates for the other pairs puts the reversal near 0.4, the maximum near 0.07 and the peak rate near 5.5 µm/min. Only the direction and rough size of the shift should be retained.

That these estimates bracket the reported value is not proof of the correction, because the thermochemistry matters too. Changing $\Delta H_A$ and $\Delta H_B$ by 10 kJ/mol in opposite directions moves the equal-diffusivity reversal anywhere from 0.04 to 0.21. Reaction C is also uncertain: a change of 10 kJ/mol in $\Delta H_C$ alters $K_C$ by a factor of about 2.2 at 1500 K. Within the five-species, equal-diffusivity model the shape of the curve is much better founded than the position of its zero: 1500 random sets with $T$ from 1200 to 1680 K, $P$ from 0.03 to 1 bar and each enthalpy shifted by up to 20 kJ/mol all gave one maximum and one reversal, while the reversal ranged from 0.009 to 0.9.

There are other omissions, and only some of them are estimated here. Adding SiH₂Cl₂, SiCl₃ and SiH₄ shifts the reversal from 0.098 to 0.087. SiH₄ also creates a second crossing at the other end: below a feed fraction of order $10^{-6}$, set by the equilibrium constant of Si + 2H₂ = SiH₄ ($5\times10^{-6}$ with the rough data used), hydrogen itself removes silicon. The statement that there is one crossing belongs to the five-species model.

Surface reactions are not infinitely fast either. For a rough estimate, neglect Stefan flow and suppose that every species at the surface relaxes towards its equilibrium mole fraction with the same velocity $k$. The flux through the film, $c(D/\delta)(x_{\rm feed}-x_{\rm surface})$, then equals $ck(x_{\rm surface}-x_{\rm eq})$. Eliminating $x_{\rm surface}$ shows that each flux, and so the growth rate, is its equilibrium value times $1/[1+(D/\delta)/k]$. With an illustrative $k=4.1$ cm/s (assumed apparent Arrhenius parameters, prefactor $10^7$ cm/s and barrier 1.9 eV; the prefactor is not a collision rate, since the wall-collision velocity of SiCl₄ is only about $10^4$ cm/s) and $D/\delta=5.0$ cm/s this factor is

$$\frac1{1+5.0/4.1}=0.45,$$

which would reduce the peak from 2.9 to about 1.3 µm/min. If reactions A and B lag by different amounts, the reversal moves too; that shift is not estimated here. Thermal diffusion drives the heavy molecules away from the hot surface and is not small: in the dilute film, with rough thermal diffusion factors of 1.0, 0.45, 0.8 and 0.95 for SiCl₄, HCl, SiCl₂ and SiHCl₃ and a temperature ratio of 2.5 across the film, the equal-diffusivity reversal moves from 0.09 to 0.16 (0.12 with the factors halved), and the unequal-diffusivity one from 0.25 to 0.46 (0.33). The thickness $\delta$ was also held fixed, although the kinematic viscosity at $y=0.03$ is only about 0.4 of that of pure hydrogen; a boundary layer that thins accordingly moves the maximum from 0.030 to between 0.033 and 0.039 and leaves the reversal unchanged. The temperature dependence of $cD$ across the film and particle formation in the gas are left out.

For a grower the consequence is conditional but useful. At fixed temperature, pressure and gas flow, a disappointing rate does not show whether the feed is too lean or too rich, because the same rate occurs on both sides of the maximum. A small reduction in SiCl₄ distinguishes the cases: if growth speeds up, the feed was already beyond the maximum, and adding more would have led towards etching. The numerical output below gives the full set of surface pressures and rates.

## Table of computed values

```
Temperature 1500 K, pressure 1.0 bar
Diffusivity 5.0 cm2/s, film thickness 1.0 cm
Molar volume of Si 12.059 cm3/mol
Film conductance c*D/delta 0.4009 mol/(m2 s)
Rate if all SiCl4 converted 2.901 um/min per 0.01 feed
Reaction A: dH 280 kJ/mol, dS 155 J/(mol K), K 0.02218
Reaction B: dH 310 kJ/mol, dS 190 J/(mol K), K 0.1347
Reaction C: dH 70 kJ/mol, dS 35 J/(mol K), K 0.2458
Reaction D: dH 80 kJ/mol, dS 25 J/(mol K), K 0.03312
Reaction E: dH 175 kJ/mol, dS 65 J/(mol K), K 0.002001
Reaction F: dH 25 kJ/mol, dS -85 J/(mol K), K 4.893e-06
kappa (bar units) HCl, SiCl2, SiHCl3: 0.3859, 0.3670, 0.6370
Surface pressures in mbar; growth G in um/min; E dimensionless
feed y    H2    SiCl4     HCl   SiCl2  SiHCl3      E       G
0.0010  996.0   0.0000    3.92   0.038   0.001  0.9990    0.279
0.0100  964.1   0.0556   32.72   2.737   0.403  0.9906    1.956
0.0200  934.7   0.4699   54.93   7.957   1.966  0.9828    2.710
0.0298  910.0   1.3672   70.79  13.572   4.320  0.9766    2.885
0.0500  866.4   4.6102   93.60  24.922  10.490  0.9668    2.453
0.0978  782.8  17.4792  124.14  48.527  27.091  0.9515    0.000
0.2000  639.9  58.6185  151.90  88.866  60.703  0.9328   -6.496
0.3000  520.8 109.7254  160.28 121.583  87.635  0.9210  -12.881
Feed fraction of fastest growth 0.0298
Fastest growth 2.885 um/min
Share of full-conversion rate at the peak 0.334
Feed fraction of zero growth 0.0978
Si deposited per mol feed, y=0.02: Gibbs 0.009425, formula 0.009425 mol
Si deposited per mol feed, y=0.30: Gibbs -0.046284, formula -0.046284 mol
Growth, y=0.03: shooting 2.88542, formula 2.88542 um/min
Growth, y=0.20: shooting -6.49636, formula -6.49636 um/min
HCl the only product: lowest G on grid 0.0290 um/min
HCl the only product: peak near feed 0.34
Zero-growth feed without SiHCl3 0.1252
Zero-growth feed without SiCl2 0.5323
Zero-growth feed at 1400 K 0.1062, at 1600 K 0.0845
Relative D of HCl, SiCl2, SiHCl3 (SiCl4 = 1): 2.0, 1.3, 1.1
Dilute film, equal D: zero 0.093, peak 0.029, 2.85 um/min
Dilute film, unequal D: zero 0.249, peak 0.078, 8.04 um/min
Zero-growth feed, dH(A)+10 and dH(B)-10 kJ/mol: 0.0440
Zero-growth feed, dH(A)-10 and dH(B)+10 kJ/mol: 0.2139
Zero-growth feed with SiH2Cl2, SiCl3, SiH4 added 0.0868
Feed below which H2 etches Si as SiH4 4.89e-06
Surface velocity: prefactor 1e+07 cm/s, barrier 1.9 eV
Surface velocity 4.13 cm/s, film velocity 5.00 cm/s
Rate factor from surface kinetics 0.45
```
